# Extrapolating Methfessel--Paxton energies to zero smearing: the exponent and the weights: verification in Python

```python
# Methfessel-Paxton (MP) smearing of order N, width sigma, x=(mu-eps)/sigma.
# D_N(x)=sum_n A_n H_2n(x) exp(-x^2), f=int D, s=-int t D, F=E-sigma*S, fixed n.
# Result under test, for a smooth density of states g and converged k-sums:
#   F = E0 + a sigma^(2N+2) + b sigma^(2N+4),  dF/dsigma = -S,
#   a = (-1)^(N+1) g^(2N)/(4^(N+1)(N+1)!),
#   b = (-1)^(N+1)(N+1) g^(2N+2)/(4^(N+2)(N+2)!) + [N=0] g'^2/(32 g),
#   old = ((N+1)F+E)/(N+2)    = E0 - N/(N+2) a sigma^(2N+2),
#   new = ((2N+1)F+E)/(2N+2)  = E0 - b/(N+1) sigma^(2N+4).
# w=(E-E0)/(E-F) is the weight of F that makes wF+(1-w)E=E0; it tends to (p-1)/p
# when F-E0 ~ sigma^p. Energies in eV per site; square lattice with t=1 eV.
import numpy as np
import mpmath as mp
from math import factorial as fact, pi, sqrt, log
from scipy.special import erfc, eval_hermite as H
from scipy.optimize import brentq
from scipy.integrate import quad

mp.mp.dps = 30
A = lambda n: (-1)**n/(fact(n)*4**n*sqrt(pi))
poly = lambda N, x: sum(A(n)*H(2*n, x) for n in range(N+1))
delta = lambda N, x: poly(N, x)*np.exp(-x*x)

def mp_smear(N):
    def f(x):
        return 0.5*erfc(-x) - sum(A(n)*H(2*n-1, x) for n in range(1, N+1))*np.exp(-x*x)
    return f, (lambda x: 0.5*A(N)*H(2*N, x)*np.exp(-x*x))

y0 = 1/sqrt(2)
cold_delta = lambda x: (2-sqrt(2)*x)*np.exp(-(x-y0)**2)/sqrt(pi)
cold = (lambda x: 0.5*erfc(y0-x)+np.exp(-(x-y0)**2)/sqrt(2*pi),
        lambda x: (y0-x)*np.exp(-(x-y0)**2)/sqrt(2*pi))

def state(eps, wt, n, sig, smear, centre, half=0.3):
    f, s = smear
    mu = brentq(lambda m: np.sum(wt*f((m-eps)/sig))-n, centre-half, centre+half,
                xtol=1e-15, rtol=1e-15, maxiter=300)
    x = (mu-eps)/sig
    E, S = np.sum(wt*eps*f(x)), np.sum(wt*s(x))
    return mu, E, S, E-sig*S

def square_grid(nk):   # shifted nk x nk grid reduced by symmetry, weights sum to 2
    c = np.cos((np.arange(nk//2)+0.5)*2*pi/nk)
    i, j = np.triu_indices(nk//2)
    return -2*(c[i]+c[j]), np.where(i == j, 1.0, 2.0)*2/(nk//2)**2

rich = lambda big, small, k=2: (2**k*small-big)/(2**k-1)  # removes sigma^k term
close = lambda u, v, tol: abs(u-v) <= tol*abs(v)

# closed forms of f and s against quadrature
cases = [(lambda t, N=N: delta(N, t), mp_smear(N)) for N in range(4)]+[(cold_delta, cold)]
for D, (f, s) in cases:
    for x in (-1.3, 0.2, 1.7):
        assert abs(quad(D, -12, x, epsabs=1e-13)[0]-f(x)) < 1e-10
        assert abs(-quad(lambda t: t*D(t), -12, x, epsabs=1e-13)[0]-s(x)) < 1e-10
# moments by exact Gauss-Hermite quadrature
xg, wg = np.polynomial.hermite.hermgauss(30)
for N in range(4):
    M = [np.sum(wg*poly(N, xg)*xg**k) for k in range(2*N+5)]
    assert abs(M[0]-1) < 1e-12 and max(abs(m) for m in M[1:2*N+2]) < 1e-9
    assert close(M[2*N+2], (-1)**N*fact(2*N+2)/(4**(N+1)*fact(N+1)), 1e-10)
    assert close(M[2*N+4], (-1)**N*(N+1)*fact(2*N+4)/(4**(N+2)*fact(N+2)), 1e-10)
    print(f"N={N}: M_{2*N+2} = {M[2*N+2]:.6f}, M_{2*N+4} = {M[2*N+4]:.6f} (dimensionless)")

# reference data from the elliptic-integral density of states (both spins)
g = lambda e: mp.ellipk(1-e*e/16)/mp.pi**2
count = lambda e: float(mp.quad(g, [-4, e]))
band = lambda e: float(mp.quad(lambda u: u*g(u), [-4, e]))
eF, nk = -2.0, 300
n0, E0 = count(eF), band(eF)
dg = [float(mp.diff(g, mp.mpf(eF), k)) for k in range(7)]
coef_a = lambda N, d: (-1)**(N+1)*d[2*N]/(4**(N+1)*fact(N+1))
coef_b = lambda N, d: ((-1)**(N+1)*(N+1)*d[2*N+2]/(4**(N+2)*fact(N+2))
                       + (d[1]**2/(32*d[0]) if N == 0 else 0.0))
eps, wt = square_grid(nk)
print(f"square lattice: t = 1 eV, eF = {eF} eV, grid {nk}x{nk}")
print(f"n = {n0:.10f} e/site, E0 = {E0:.10f} eV/site")
for k in (0, 1, 2, 4, 6):
    print(f"g^({k})(eF) = {dg[k]:.7f} eV^-{k+1}")
run = lambda N, sig: state(eps, wt, n0, sig, mp_smear(N), eF)
fine = square_grid(360)
assert abs(state(*fine, n0, 0.1, mp_smear(2), eF)[3]-run(2, 0.1)[3]) < 1e-13

def errors(N, sig):
    mu, E, S, F = run(N, sig)
    dE, dF = E-E0, F-E0
    return dict(mu=mu, E=dE, F=dF, TS=sig*S, old=((N+1)*dF+dE)/(N+2),
                new=((2*N+1)*dF+dE)/(2*N+2), w=dE/(sig*S))

for N in range(3):
    p, a, b = 2*N+2, coef_a(N, dg), coef_b(N, dg)
    h = 1e-3
    assert close((run(N, .3+h)[3]-run(N, .3-h)[3])/(2*h), -run(N, .3)[2], 2e-4)
    r1, r2 = errors(N, .3), errors(N, .15)
    a_num = rich(r1['F']/.3**p, r2['F']/.15**p)
    b_num = -(N+1)*rich(r1['new']/.3**(p+2), r2['new']/.15**(p+2))
    w = rich(r1['w'], r2['w'])
    ratio = rich(r1['old']/r1['F'], r2['old']/r2['F'])
    pS = 1+log(run(N, .2)[2]/run(N, .1)[2])/log(2)
    assert close(a_num, a, 0.01) and close(b_num, b, 0.03)
    assert close(rich(r1['E']/.3**p, r2['E']/.15**p), (1-p)*a, 0.02)
    assert abs(w-(p-1)/p) < 2e-3 and abs(ratio+N/(N+2)) < 0.01 and abs(pS-p) < 0.1
    print(f"N={N}: a = {a:.5e} (grid {a_num:.5e}) eV^-{p-1}")
    print(f"N={N}: b = {b:.5e} (grid {b_num:.5e}) eV^-{p+1}")
    print(f"N={N}: w = {w:.4f}, old/F error = {ratio:.4f}, p from S = {pS:.3f}")
    sig = 0.4
    r = errors(N, sig)
    print(f"N={N} sigma=0.4 eV: mu = {r['mu']:.7f} eV, sigma*S = {1e6*r['TS']:.4f} ueV")
    print(f"  F-E0 = {1e6*r['F']:.4f}, E-E0 = {1e6*r['E']:.4f}, a*s^p = {1e6*a*sig**p:.4f} ueV")
    print(f"  old-E0 = {1e6*r['old']:.4f} (lead {-1e6*N/(N+2)*a*sig**p+0.0:.4f}), "
          f"new-E0 = {1e6*r['new']:.4f} (lead {-1e6*b*sig**(p+2)/(N+1):.4f}) ueV")
for sig in (0.4, 0.2, 0.1):
    r = errors(1, sig)
    print(f"N=1 sigma={sig} eV: F {1e6*r['F']:.4e}, old {1e6*r['old']:.4e}, new {1e6*r['new']:.4e} ueV")

# self-consistent two-band model, E = E_A + E_B + shift*nB + U*nA*nB, one spin each
eA, eB = -2.0, -1.0
nA0, nB0 = count(eA)/2, count(eB)/2
bands0 = (band(eA)+band(eB))/2
def scf(N, sig, U):
    shift = eA+U*nB0-eB-U*nA0
    sm, ntot = mp_smear(N), nA0+nB0
    both = lambda nA: (state(eps, wt/2, nA, sig, sm, eA), state(eps, wt/2, ntot-nA, sig, sm, eB))
    def mismatch(nA):
        sa, sb = both(nA)
        return sa[0]+U*(ntot-nA)-sb[0]-shift-U*nA
    nA = brentq(mismatch, nA0-0.01, nA0+0.01, xtol=1e-15, rtol=1e-15, maxiter=300)
    sa, sb = both(nA)
    nB = ntot-nA
    dE = sa[1]+sb[1]-bands0+shift*(nB-nB0)+U*(nA*nB-nA0*nB0)
    S = sa[2]+sb[2]
    return dE, S, dE-sig*S
U = 3.0
a_scf = float(mp.diff(g, mp.mpf(eA), 2)+mp.diff(g, mp.mpf(eB), 2))/2/32
s1, s2 = scf(1, .2, U), scf(1, .1, U)
a_num = rich(s1[2]/.2**4, s2[2]/.1**4)
w = rich(s1[0]/(.2*s1[1]), s2[0]/(.1*s2[1]))
assert close(a_num, a_scf, 0.01) and abs(w-0.75) < 2e-3
assert close((scf(1, .201, U)[2]-scf(1, .199, U)[2])/.002, -s1[1], 2e-4)
print(f"two bands U = {U} eV, eA = {eA}, eB = {eB} eV, nA = {nA0:.6f}, nB = {nB0:.6f} e/site")
print(f"  N=1: a = {a_scf:.5e} (scf {a_num:.5e}) eV^-3, w = {w:.4f}")
for N, tol in ((0, 0.3), (1, 0.8)):
    d = [scf(N, s, U)[2]-scf(N, s, 0.0)[2] for s in (.24, .17)]
    slope = log(d[0]/d[1])/log(.24/.17)
    assert abs(slope-(4*N+4)) < tol   # next power of sigma^2 shifts the local slope
    print(f"  N={N}: exponent of U-dependent part of F-E0 = {slope:.2f}")

# cold smearing
Mc = [quad(lambda t: t**k*cold_delta(t), -12, 12, epsabs=1e-13)[0] for k in (1, 2, 3)]
assert abs(Mc[0]) < 1e-10 and abs(Mc[1]) < 1e-10 and close(Mc[2], -y0, 1e-9)
c1, c2 = (state(eps, wt, n0, s, cold, eF) for s in (.2, .1))
a_num = rich((c1[3]-E0)/.2**3, (c2[3]-E0)/.1**3, 1)
w = rich((c1[1]-E0)/(.2*c1[2]), (c2[1]-E0)/(.1*c2[2]), 1)
assert close(a_num, Mc[2]*dg[1]/6, 0.02) and abs(w-2/3) < 0.01
print(f"cold: M3 = {Mc[2]:.6f}, a = {Mc[2]*dg[1]/6:.5e} (grid {a_num:.5e}) eV^-2, w = {w:.4f}")

# Dirac cone g = c|eps|, |eps|<W, half filled
c, W, sig = 0.1, 3.0, 0.2
xl, wl = np.polynomial.legendre.leggauss(400)
ep = W*(xl+1)/2
ed, wd = np.r_[-ep, ep], np.r_[c*ep*wl*W/2, c*ep*wl*W/2]
print(f"Dirac: c = {c} eV^-2, W = {W} eV, sigma = {sig} eV")
for N in range(3):
    mu, E, S, F = state(ed, wd, c*W*W/2, sig, mp_smear(N), 0.01)
    I3 = 2*quad(lambda t: t**3*delta(N, t), 0, 12, epsabs=1e-13)[0]
    dF, dE = F+c*W**3/3, E+c*W**3/3
    assert close(dF, -c*sig**3*I3/6, 1e-6) and abs(2*dF+dE) < 1e-6*abs(dF)
    print(f"  N={N}: int|t|^3 D = {I3:.6f}, F-E0 = {1e6*dF:.4f} ueV, w = {dE/(sig*S):.6f}")

# Gaussian density of states (2 states, width 1 eV), Fermi level at inflection -1 eV
gg = lambda e: 2*mp.exp(-e*e/2)/mp.sqrt(2*mp.pi)
eg = np.arange(-1000, 1001)*0.01
wgau = 0.01*2*np.exp(-eg*eg/2)/sqrt(2*pi)
dgg = [float(mp.diff(gg, mp.mpf(-1), k)) for k in range(5)]
ng, Eg = float(mp.erfc(1/mp.sqrt(2))), -float(gg(mp.mpf(-1)))
q1, q2 = (state(eg, wgau, ng, s, mp_smear(1), -1.0) for s in (.3, .15))
b_num = rich((q1[3]-Eg)/.3**6, (q2[3]-Eg)/.15**6)
w = rich((q1[1]-Eg)/(.3*q1[2]), (q2[1]-Eg)/(.15*q2[2]))
assert abs(dgg[2]) < 1e-12 and close(b_num, coef_b(1, dgg), 0.02) and abs(w-5/6) < 2e-3
print(f"inflection N=1: b = {coef_b(1, dgg):.5e} (sum {b_num:.5e}) eV^-5, w = {w:.4f}")

# coarse grid, partly filled level
ec, wc = square_grid(12)
order = np.argsort(ec)
ec, wc = ec[order], wc[order]
occ = np.clip((n0-(np.cumsum(wc)-wc))/wc, 0, 1)
Egrid = np.sum(wc*occ*ec)
top = np.nonzero(occ > 0)[0][-1]
k1, k2 = (state(ec, wc, n0, s, mp_smear(1), ec[top], 0.2) for s in (.04, .02))
assert 0.05 < occ[top] < 0.95
assert abs(k1[1]-Egrid) < 1e-12 and abs(k2[1]-Egrid) < 1e-12
assert close(k1[3]-Egrid, 2*(k2[3]-Egrid), 1e-8) and abs(k2[3]-Egrid) > 1e-5
print(f"12x12 grid: level {ec[top]:.6f} eV, filling {occ[top]:.4f}, E0grid = {Egrid:.8f} eV")
print(f"  N=1 F-E0grid = {1e6*(k1[3]-Egrid):.3f} (0.04 eV), {1e6*(k2[3]-Egrid):.3f} (0.02 eV) ueV")
print("tests ok")
```

Running it gives:

```
N=0: M_2 = 0.500000, M_4 = 0.750000 (dimensionless)
N=1: M_4 = -0.750000, M_6 = -3.750000 (dimensionless)
N=2: M_6 = 1.875000, M_8 = 19.687500 (dimensionless)
N=3: M_8 = -6.562500, M_10 = -118.125000 (dimensionless)
square lattice: t = 1 eV, eF = -2.0 eV, grid 300x300
n = 0.3695630589 e/site, E0 = -1.0892872109 eV/site
g^(0)(eF) = 0.2185007 eV^-1
g^(1)(eF) = 0.0453870 eV^-2
g^(2)(eF) = 0.0257729 eV^-3
g^(4)(eF) = 0.0386593 eV^-5
g^(6)(eF) = 0.1913095 eV^-7
N=0: a = -5.46252e-02 (grid -5.46250e-02) eV^-1
N=0: b = -5.10785e-04 (grid -5.10642e-04) eV^-3
N=0: w = 0.5000, old/F error = 0.0000, p from S = 2.001
N=0 sigma=0.4 eV: mu = -2.0083746 eV, sigma*S = 17534.1157 ueV
  F-E0 = -8753.3914, E-E0 = 8780.7243, a*s^p = -8740.0287 ueV
  old-E0 = 13.6664 (lead 0.0000), new-E0 = 13.6664 (lead 13.0761) ueV
N=1: a = 8.05403e-04 (grid 8.05194e-04) eV^-3
N=1: b = 2.01351e-04 (grid 2.00880e-04) eV^-5
N=1: w = 0.7500, old/F error = -0.3331, p from S = 4.017
N=1 sigma=0.4 eV: mu = -1.9998964 eV, sigma*S = -88.0055 ueV
  F-E0 = 21.5135, E-E0 = -66.4920, a*s^p = 20.6183 ueV
  old-E0 = -7.8216 (lead -6.8728), new-E0 = -0.4878 (lead -0.4124) ueV
N=2: a = -1.00675e-04 (grid -1.00445e-04) eV^-5
N=2: b = -9.34128e-05 (grid -9.24615e-05) eV^-7
N=2: w = 0.8332, old/F error = -0.4987, p from S = 6.055
N=2 sigma=0.4 eV: mu = -2.0000048 eV, sigma*S = 3.1011 ueV
  F-E0 = -0.4866, E-E0 = 2.6145, a*s^p = -0.4124 ueV
  old-E0 = 0.2887 (lead 0.2062), new-E0 = 0.0303 (lead 0.0204) ueV
N=1 sigma=0.4 eV: F 2.1514e+01, old -7.8216e+00, new -4.8784e-01 ueV
N=1 sigma=0.2 eV: F 1.3018e+00, old -4.4286e-01, new -6.6970e-03 ueV
N=1 sigma=0.1 eV: F 8.0743e-02, old -2.7050e-02, new -1.0163e-04 ueV
two bands U = 3.0 eV, eA = -2.0, eB = -1.0 eV, nA = 0.184782, nB = 0.308312 e/site
  N=1: a = 2.01147e-03 (scf 2.01005e-03) eV^-3, w = 0.7499
  N=0: exponent of U-dependent part of F-E0 = 4.08
  N=1: exponent of U-dependent part of F-E0 = 8.46
cold: M3 = -0.707107, a = -5.34891e-03 (grid -5.33339e-03) eV^-2, w = 0.6662
Dirac: c = 0.1 eV^-2, W = 3.0 eV, sigma = 0.2 eV
  N=0: int|t|^3 D = 0.564190, F-E0 = -75.2253 ueV, w = 0.666667
  N=1: int|t|^3 D = -0.282095, F-E0 = 37.6126 ueV, w = 0.666667
  N=2: int|t|^3 D = -0.070524, F-E0 = 9.4032 ueV, w = 0.666667
inflection N=1: b = -5.04106e-03 (sum -5.03526e-03) eV^-5, w = 0.8333
12x12 grid: level -1.931852 eV, filling 0.3261, E0grid = -1.08572603 eV
  N=1 F-E0grid = -546.472 (0.04 eV), -273.236 (0.02 eV) ueV
tests ok
```
